# Variational polaron energy of an interacting electron gas from its structure factor: test program

```python
"""
Result under test: the variational energy of N electrons coupled to phonons,
  E = E_el - N sum_q |V_q|^2 S(q)^2 / (hbar w S(q) + hbar^2 q^2 / 2m),
for the trial state U |psi_el>|0>, U = exp sum_q (f_q a_q rho_q - h.c.).
  rho_q = sum_j exp(i q r_j);  N S(q) = <rho_q rho_-q>;  E_el = <H_el>
  V_q: coupling, f_q: variational amplitude (|f_q| even in q), w: phonon frequency
Part 1: two interacting particles on a ring, two phonon modes (hbar = m = 1).
Part 2: electron gas with rough GaAs parameters. There x = q/kF, and energies
inside the functions are in units of the Fermi energy EF.
"""
import numpy as np
import scipy.sparse as sp
from scipy import constants as const
from scipy.optimize import brentq
from scipy.sparse.linalg import expm_multiply, eigsh
from scipy.special import expit

# ---------------- Part 1: explicit many-body test on a ring ----------------
k_max, levels, omega, repulsion = 6, 8, 1.0, 0.5
k_values = np.arange(-k_max, k_max + 1)
n_k = len(k_values)
one_k = sp.identity(n_k)
kick = sp.diags([np.ones(n_k - 1)], [-1])           # exp(i theta): k -> k+1
rho = (sp.kron(kick, one_k) + sp.kron(one_k, kick)).tocsr()
cos_rel = 0.5 * (sp.kron(kick, kick.T) + sp.kron(kick.T, kick)).tocsr()
kin = sp.diags([0.5 * k_values**2], [0])
h_el = (sp.kron(kin, one_k) + sp.kron(one_k, kin) + repulsion * cos_rel).tocsr()
el_energies, el_states = np.linalg.eigh(h_el.toarray())
ground = el_states[:, 0]

lower = sp.diags([np.sqrt(np.arange(1, levels))], [1])
one_ph = sp.identity(levels)
a_plus, a_minus = sp.kron(lower, one_ph), sp.kron(one_ph, lower)
number_ph = a_plus.T @ a_plus + a_minus.T @ a_minus
number_op = sp.kron(sp.identity(n_k**2), number_ph).tocsr()
a_rho = [sp.kron(rho, a_plus).tocsr(), sp.kron(rho.T, a_minus).tocsr()]
h_free = (sp.kron(h_el, sp.identity(levels**2)) + omega * number_op).tocsr()
vacuum = np.zeros(levels**2)
vacuum[0] = 1.0


def full_hamiltonian(coupling):
    linear = coupling[0] * a_rho[0] + coupling[1] * a_rho[1]
    return (h_free + linear + linear.conj().T).tocsr()


def dressed_values(state, coupling, amp):
    """Energy and phonon number of U|state>|0> by explicit exponentiation."""
    gen = amp[0] * a_rho[0] + amp[1] * a_rho[1]
    gen = (gen - gen.conj().T).tocsr()
    trial = expm_multiply(gen, np.kron(state, vacuum).astype(complex))
    energy = np.vdot(trial, full_hamiltonian(coupling) @ trial).real
    return energy, np.vdot(trial, number_op @ trial).real


def electron_data(state):
    energy = np.vdot(state, h_el @ state).real
    return energy, np.linalg.norm(rho.T @ state)**2 / 2


def functional(e_el, s_q, coupling, amp):
    size2 = np.abs(amp)**2
    cross = 2 * s_q * np.real(coupling * np.conj(amp))
    return e_el + 2 * np.sum(size2 * (omega * s_q + 0.5) - cross)


coupling = 0.3 * np.exp(1j * np.array([0.4, -1.1]))
amp_test = 0.2 * np.exp(1j * np.array([0.9, -0.3]))
rng = np.random.default_rng(5)
low_k = np.zeros((n_k, n_k), complex)
block = rng.normal(size=(5, 5)) + 1j * rng.normal(size=(5, 5))
low_k[k_max - 2:k_max + 3, k_max - 2:k_max + 3] = block - block.T
random_state = low_k.ravel() / np.linalg.norm(low_k)

deviations = []
for state in (ground, random_state):
    e_el, s_q = electron_data(state)
    direct, phonons = dressed_values(state, coupling, amp_test)
    deviations.append(abs(direct - functional(e_el, s_q, coupling, amp_test)))
    assert deviations[-1] < 1e-6
    assert abs(phonons - 2 * s_q * np.sum(np.abs(amp_test)**2)) < 1e-6

# optimum located from explicit energies along f = t V
e_ring, s_ring = electron_data(ground)
e0, e1, e2 = [dressed_values(ground, coupling, t * coupling)[0]
              for t in (0.0, 0.4, 0.8)]
t_direct = 0.4 + 0.2 * (e0 - e2) / (e0 - 2 * e1 + e2)
t_formula = s_ring / (omega * s_ring + 0.5)
assert abs(t_direct - t_formula) < 1e-4


def ring_shift(strength):
    """Final variational formula, total shift of the two-particle ring."""
    return -2 * 2 * strength**2 * s_ring**2 / (omega * s_ring + 0.5)


e_var = dressed_values(ground, coupling, t_formula * coupling)[0]
assert abs(e_var - e_ring - ring_shift(0.3)) < 1e-5

# uneven |f_q| leaves a further kinetic term
uneven = np.array([0.3, 0.0])
extra_direct = (dressed_values(ground, coupling, uneven)[0]
                - functional(e_ring, s_ring, coupling, uneven))
shifted = ground + cos_rel @ ground
extra_formula = 0.3**4 * np.dot(shifted, shifted)
assert extra_direct > 1e-3 and abs(extra_direct - extra_formula) < 1e-5


def exact_ground(strength):
    ham = full_hamiltonian(strength * np.ones(2))
    start = np.kron(ground, vacuum)
    return eigsh(ham, k=1, which="SA", v0=start, ncv=40,
                 return_eigenvectors=False)[0]


e_exact = exact_ground(0.3)
assert e_exact < e_var
weights = (el_states.T @ (rho @ ground))**2
excitation = el_energies - el_energies[0]
f_sum = np.sum(weights * excitation)
assert abs(f_sum - 2 * 0.5) < 1e-5
weak = 0.02
second_ring = -2 * weak**2 * np.sum(weights / (omega + excitation))
exact_weak = exact_ground(weak) - e_ring
assert abs(exact_weak / second_ring - 1) < 3e-3
assert second_ring < ring_shift(weak)

# ---------------- Part 2: electron gas, rough GaAs parameters ----------------
mass_ratio, eps_static, eps_high = 0.067, 12.9, 10.9
phonon_mev, gap_mev, mobility_cm2 = 36.0, 1500.0, 3000.0
main_density = 1e18                                  # cm^-3
mev = 1e-3 * const.e
polar = 1 - eps_high / eps_static


def gauss(count, low, high):
    node, weight = np.polynomial.legendre.leggauss(count)
    return low + (high - low) * (node + 1) / 2, weight * (high - low) / 2


x_in, wx_in = gauss(120, 0, 2)
s_map, ws_map = gauss(120, 0, 1)
x_grid = np.concatenate([x_in, 2 / s_map])
x_weight = np.concatenate([wx_in, 2 * ws_map / s_map**2])
t_map, wt_map = gauss(160, 0, 1)


def gas_scales(density_cm3, ratio):
    """kF (1/m), EF (meV), plasmon and phonon energies in EF."""
    density, mass = density_cm3 * 1e6, ratio * const.m_e
    k_f = (3 * np.pi**2 * density)**(1 / 3)
    e_f = (const.hbar * k_f)**2 / (2 * mass) / mev
    plasma = const.hbar * np.sqrt(density * const.e**2 /
                                  (const.epsilon_0 * eps_high * mass)) / mev
    return k_f, e_f, plasma / e_f, phonon_mev / e_f


def frequency_grid(x, plasma):
    scale = (x**2 + 2 * x + plasma)[:, None]
    return (scale * (t_map / (1 - t_map))**2,
            scale * 2 * t_map / (1 - t_map)**3 * wt_map)


def ideal_response(x, u):
    """-chi0(q, iu) EF/n; asymptotic form where the closed form cancels."""
    z, nu = x / 2, u / (2 * x)
    log_part = np.log1p(4 * z / ((1 - z)**2 + nu**2))
    angle = np.arctan2(2 * nu, nu**2 + z**2 - 1)
    closed = 0.75 * (1 + (1 - z**2 + nu**2) / (4 * z) * log_part - nu * angle)
    far = (x > 40) | (u > 1e3 * (x**2 + 2 * x))
    return np.where(far, 2 * x**2 / (x**4 + u**2), closed)


def rpa_response(x, plasma, charge2=1.0):
    u, wu = frequency_grid(x, plasma)
    bare = ideal_response(x[:, None], u)
    v = charge2 * plasma**2 / (2 * x[:, None]**2)
    return u, wu, bare, v, bare / (1 + v * bare)


def rpa_structure(x, plasma, charge2=1.0):
    _, wu, _, _, response = rpa_response(x, plasma, charge2)
    return np.sum(wu * response, axis=1) / np.pi


def ideal_structure(x):
    return np.where(x < 2, 0.75 * x - x**3 / 16, 1.0)


def polaron(s_q, scales):
    """Variational shift (meV) and phonon number per electron from S(q)."""
    _, e_f, plasma, w = scales
    front = 3 / 8 * w * plasma**2 * polar
    denom = w * s_q + x_grid**2
    shift = -front * np.sum(x_weight * s_q**2 / denom) * e_f
    return shift, front * np.sum(x_weight * s_q**3 / denom**2)


def dynamic_shifts(scales):
    """Second order and ring sum with the RPA dynamical response (meV)."""
    _, e_f, plasma, w = scales
    u, wu, _, v, response = rpa_response(x_grid, plasma)
    lorentz = w / (w**2 + u**2)
    inner = np.sum(wu * lorentz * response, axis=1) / np.pi
    second = -3 / 8 * w * plasma**2 * polar * np.sum(x_weight * inner)
    logs = np.sum(wu * np.log1p(-v * polar * w * lorentz * response), axis=1)
    ring = 3 / (4 * np.pi) * np.sum(x_weight * x_grid**2 * logs)
    return second * e_f, ring * e_f


def thermal_structure(x, temp):
    """Ideal-gas S at temperature temp (units of EF)."""
    k, wk = gauss(400, 0, np.sqrt(1.5 + 40 * temp))
    mu = brentq(lambda m: np.sum(wk * k**2 * expit((m - k**2) / temp)) - 1 / 3,
                -20 * temp - 1, 2)
    near = np.logaddexp(0, (mu - (k - x[:, None])**2) / temp)
    away = np.logaddexp(0, (mu - (k + x[:, None])**2) / temp)
    angular = temp / (2 * k * x[:, None]) * (near - away)
    return 1 - 1.5 * np.sum(wk * k**2 * expit((mu - k**2) / temp) * angular, 1)


scales = gas_scales(main_density, mass_ratio)
k_f, e_f, plasma, w_ph = scales
mass = mass_ratio * const.m_e

# response function against its definition as a sum over occupied states
k_node, k_wt = gauss(200, 0, 1)
c_node, c_wt = gauss(200, -1, 1)
measure = 1.5 * (k_wt * k_node**2)[:, None] * c_wt
gap_one = 1.0 + 2 * k_node[:, None] * c_node
defined = np.sum(measure * 2 * gap_one / (gap_one**2 + 0.49))
assert abs(defined - ideal_response(np.array(1.0), np.array(0.7))) < 1e-6
# second-order denominator average against the imaginary-frequency form
gap_two = 2.5**2 + 5.0 * k_node[:, None] * c_node
x_one = np.array([2.5])
u_one, wu_one = frequency_grid(x_one, plasma)
by_axis = np.sum(wu_one * w_ph / (w_ph**2 + u_one**2)
                 * ideal_response(2.5, u_one)) / np.pi
assert abs(np.sum(measure / (w_ph + gap_two)) / by_axis - 1) < 1e-5
# structure factors
x_probe = np.array([0.3, 1.0, 1.7, 3.0])
assert np.allclose(rpa_structure(x_probe, plasma, 0.0),
                   ideal_structure(x_probe), atol=1e-5)
assert np.allclose(thermal_structure(x_probe, 0.01),
                   ideal_structure(x_probe), atol=2e-3)
x_small = np.array([0.02])
assert abs(rpa_structure(x_small, plasma)[0] * plasma / 0.02**2 - 1) < 0.01

# one-electron limit with the standard Froehlich constant
alpha = (const.e**2 / (4 * np.pi * const.epsilon_0 * const.hbar)
         * np.sqrt(mass / (2 * phonon_mev * mev / const.hbar)) / const.hbar**0.5
         * (1 / eps_high - 1 / eps_static)
         * const.hbar**0.5)
alpha /= np.sqrt(const.hbar)
single_shift, single_number = polaron(np.ones_like(x_grid), scales)
assert abs(single_shift / (-alpha * phonon_mev) - 1) < 1e-6
assert abs(single_number / (alpha / 2) - 1) < 1e-6

# electron energies per particle
kinetic = 0.6 * e_f
s_ideal = ideal_structure(x_grid)
s_rpa = rpa_structure(x_grid, plasma)
exchange = 3 / 8 * plasma**2 * np.sum(x_weight * (s_ideal - 1)) * e_f
exchange_closed = -3 * const.e**2 * k_f / (
    16 * np.pi**2 * const.epsilon_0 * eps_high) / mev
assert abs(exchange / exchange_closed - 1) < 1e-6
u, wu, bare, v, _ = rpa_response(x_grid, plasma)
logs = np.sum(wu * (np.log1p(v * bare) - v * bare), axis=1)
correlation = 3 / (4 * np.pi) * np.sum(x_weight * x_grid**2 * logs) * e_f
charge, w_charge = gauss(12, 0, 1)
by_coupling = sum(2 * c * wc * 3 / 8 * plasma**2 * e_f * np.sum(
    x_weight * (rpa_structure(x_grid, plasma, c**2) - s_ideal))
    for c, wc in zip(charge, w_charge))
assert abs(correlation / by_coupling - 1) < 5e-3

shift_hf, number_hf = polaron(s_ideal, scales)
shift_rpa, number_rpa = polaron(s_rpa, scales)
second, ring = dynamic_shifts(scales)
assert second < shift_rpa

print("Ring: E_el, S(1) [hbar=m=1]: %.6f, %.6f" % (e_ring, s_ring))
print("Ring: largest |direct - functional|: %.1e" % max(deviations))
print("Ring: optimum f/V direct, formula: %.6f, %.6f" % (t_direct, t_formula))
print("Ring: variational, exact energy: %.6f, %.6f" % (e_var, e_exact))
print("Ring: uneven-|f| term direct, formula: %.6f, %.6f"
      % (extra_direct, extra_formula))
print("Ring: f-sum (expected N q^2/2 = 1): %.6f" % f_sum)
print("Ring, V=0.02: exact, 2nd order, variational shift: %.4e, %.4e, %.4e"
      % (exact_weak, second_ring, ring_shift(weak)))
print("GaAs rough inputs: m/m_e %.3f, eps0 %.1f, eps_inf %.1f"
      % (mass_ratio, eps_static, eps_high))
print("GaAs rough inputs: phonon %.0f meV, gap %.0f meV, mobility %.0f cm2/Vs"
      % (phonon_mev, gap_mev, mobility_cm2))
print("Density: %.1e cm^-3" % main_density)
print("Froehlich alpha: %.4f" % alpha)
print("kF: %.4f nm^-1;  EF: %.2f meV" % (k_f * 1e-9, e_f))
print("Plasmon energy (eps_inf): %.2f meV" % (plasma * e_f))
bohr = 4 * np.pi * const.epsilon_0 * const.hbar**2 / (mass * const.e**2)
radius = (3 / (4 * np.pi * main_density * 1e6))**(1 / 3)
print("r_s (eps_inf): %.3f" % (radius / (bohr * eps_high)))
for x in (0.5, 1.0, 1.5, 2.0):
    point = np.array([x])
    print("q = %.4f nm^-1 (%.1f kF): S determinant %.4f, S RPA %.4f"
          % (x * k_f * 1e-9, x, ideal_structure(point)[0],
             rpa_structure(point, plasma)[0]))
print("Kinetic, exchange, RPA correlation per electron: %.3f, %.3f, %.3f meV"
      % (kinetic, exchange, correlation))
print("Polaron shift, one electron: %.4f meV" % single_shift)
print("Polaron shift, determinant S: %.4f meV" % shift_hf)
print("Polaron shift, RPA S: %.4f meV" % shift_rpa)
print("RPA shift / one-electron shift: %.4f" % (shift_rpa / single_shift))
print("Phonons per electron: one %.5f, determinant %.5f, RPA %.5f"
      % (single_number, number_hf, number_rpa))
print("Total per electron, determinant (strict bound): %.3f meV"
      % (kinetic + exchange + shift_hf))
print("Total per electron, RPA estimate: %.3f meV"
      % (kinetic + exchange + correlation + shift_rpa))
print("Neglected: RPA second-order shift %.4f meV, ring sum %.4f meV"
      % (second, ring))
for kelvin in (77.0, 300.0):
    thermal = const.k * kelvin / mev
    warm = polaron(thermal_structure(x_grid, thermal / e_f), scales)[0]
    print("%.0f K: kT/EF %.3f, phonon occupation %.4f, ideal-S shift %.4f meV"
          % (kelvin, thermal / e_f, 1 / np.expm1(phonon_mev / thermal), warm))
heavy_ratio = mass_ratio * (1 + 2 * e_f / gap_mev)
heavy = gas_scales(main_density, heavy_ratio)
print("Nonparabolic mass at EF: %.4f m_e, RPA shift then %.4f meV"
      % (heavy_ratio, polaron(rpa_structure(x_grid, heavy[2]), heavy)[0]))
print("Donor disorder: hbar/tau %.2f meV, donor radius %.2f nm, n^(1/3)a %.3f"
      % (const.hbar * const.e / (mass * mobility_cm2 * 1e-4) / mev,
         bohr * eps_static * 1e9,
         (main_density * 1e6)**(1 / 3) * bohr * eps_static))
for density in (1e17, 3e17, 1e18, 3e18):
    row = gas_scales(density, mass_ratio)
    row_hf = polaron(s_ideal, row)[0]
    row_rpa = polaron(rpa_structure(x_grid, row[2]), row)[0]
    row_second, row_ring = dynamic_shifts(row)
    assert row_second < row_rpa
    print("n %.0e cm^-3: det %.4f, RPA %.4f, 2nd order %.4f, ring %.4f meV"
          % (density, row_hf, row_rpa, row_second, row_ring))
print("checks complete")
```

Printed output:

```
Ring: E_el, S(1) [hbar=m=1]: -0.113785, 0.582001
Ring: largest |direct - functional|: 1.3e-09
Ring: optimum f/V direct, formula: 0.537893, 0.537893
Ring: variational, exact energy: -0.226484, -0.260158
Ring: uneven-|f| term direct, formula: 0.005671, 0.005671
Ring: f-sum (expected N q^2/2 = 1): 1.000000
Ring, V=0.02: exact, 2nd order, variational shift: -5.0547e-04, -5.0498e-04, -5.0089e-04
GaAs rough inputs: m/m_e 0.067, eps0 12.9, eps_inf 10.9
GaAs rough inputs: phonon 36 meV, gap 1500 meV, mobility 3000 cm2/Vs
Density: 1.0e+18 cm^-3
Froehlich alpha: 0.0716
kF: 0.3094 nm^-1;  EF: 54.42 meV
Plasmon energy (eps_inf): 43.45 meV
r_s (eps_inf): 0.721
q = 0.1547 nm^-1 (0.5 kF): S determinant 0.3672, S RPA 0.2341
q = 0.3094 nm^-1 (1.0 kF): S determinant 0.6875, S RPA 0.5946
q = 0.4641 nm^-1 (1.5 kF): S determinant 0.9141, S RPA 0.8627
q = 0.6187 nm^-1 (2.0 kF): S determinant 1.0000, S RPA 0.9780
Kinetic, exchange, RPA correlation per electron: 32.655, -9.757, -1.341 meV
Polaron shift, one electron: -2.5767 meV
Polaron shift, determinant S: -1.3339 meV
Polaron shift, RPA S: -1.1378 meV
RPA shift / one-electron shift: 0.4416
Phonons per electron: one 0.03579, determinant 0.00741, RPA 0.00441
Total per electron, determinant (strict bound): 21.564 meV
Total per electron, RPA estimate: 20.419 meV
Neglected: RPA second-order shift -1.2520 meV, ring sum -1.2592 meV
77 K: kT/EF 0.122, phonon occupation 0.0044, ideal-S shift -1.4210 meV
300 K: kT/EF 0.475, phonon occupation 0.3306, ideal-S shift -1.8404 meV
Nonparabolic mass at EF: 0.0719 m_e, RPA shift then -1.2005 meV
Donor disorder: hbar/tau 5.76 meV, donor radius 10.19 nm, n^(1/3)a 1.019
n 1e+17 cm^-3: det -1.8977, RPA -1.6747, 2nd order -1.7320, ring -1.7411 meV
n 3e+17 cm^-3: det -1.6475, RPA -1.4270, 2nd order -1.5137, ring -1.5224 meV
n 1e+18 cm^-3: det -1.3339, RPA -1.1378, 2nd order -1.2520, ring -1.2592 meV
n 3e+18 cm^-3: det -1.0465, RPA -0.8866, 2nd order -1.0124, ring -1.0179 meV
checks complete
```
